# Emission rate at the peak of a two-point deep-level transient scan: a numerical check

```python
# Two-point deep-level transient spectroscopy (DLTS).
# Result under test: for C(t) = C_inf - A exp(-e t), the signal
#   S = C(t2) - C(t1) = A [exp(-e t1) - exp(-e t2)]
# is largest at the emission rate e_m = ln(t2/t1)/(t2 - t1), both as a function
# of e and, for constant A and rising e(T), as a function of temperature T.
# Symbols: t1, t2 sampling times after the filling pulse; A transient amplitude;
# e emission rate; W depletion width; F field; E emission energy.
# Example: carbon vacancy in n-type 4H-SiC, rough typical parameters.
# All internal quantities are in SI units, energies marked _eV in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy

q, kB, hbar = sc.e, sc.k, sc.hbar
t1, t2 = 1e-3, 5e-3
E_eV, sigma = 0.65, 1e-18          # emission energy, apparent cross section
mass, valleys = 0.4 * sc.m_e, 3    # isotropic mass per valley
N, Nt = 1e21, 1e19                 # net doping, vacancy density
eps = 10 * sc.epsilon_0
V_rev, V_pulse = 11.5, 1.5         # total band bending: reverse bias, pulse
second_eV = 0.15                   # second electron is bound less by this
gap_eV, donor_eV, F_break = 3.2, 0.10, 2e8
area, gate, delay = 1e-6, 0.2e-3, 0.1e-3


def window(e, a=t1, b=t2):
    return np.exp(-e * a) - np.exp(-e * b)


def velocity(T):
    return np.sqrt(3 * kB * T / mass)


def band_density(T):
    return 2 * valleys * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def rate(T):
    return sigma * velocity(T) * band_density(T) * np.exp(-E_eV * q / (kB * T))


# Maximum in the emission rate, uniqueness and height
e_m = np.log(t2 / t1) / (t2 - t1)
found = minimize_scalar(lambda e: -window(e), bounds=(1, 3000),
                        method="bounded", options={"xatol": 1e-7})
assert abs(found.x / e_m - 1) < 1e-6
scan = np.geomspace(1, 2e4, 4001)
rise = np.diff(window(scan))
assert np.all(rise[scan[1:] < e_m] > 0) and np.all(rise[scan[:-1] > e_m] < 0)
r = t2 / t1
height = r**(-1 / (r - 1)) - r**(-r / (r - 1))
assert abs(-found.fun - height) < 1e-10

# Curvature of ln S against ln e
d = 1e-3
curv_num = (np.log(window(e_m * np.exp(d))) - 2 * np.log(window(e_m))
            + np.log(window(e_m * np.exp(-d)))) / d**2
curvature = -t1 * t2 * e_m**2
assert abs(curv_num - curvature) < 1e-5

# Emission law from detailed balance, with band sums done by quadrature
T_test, fermi_eV = 330.0, -0.40    # energies counted from the band edge
kT = kB * T_test
dos = valleys / (2 * np.pi**2) * (2 * mass / hbar**2)**1.5 * kT**1.5
I0 = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, np.inf)[0]
I1 = quad(lambda u: u**1.5 * np.exp(-u), 0, np.inf)[0]
n_free = dos * I0 * np.exp(fermi_eV * q / kT)
v_rms = np.sqrt(2 * kT * I1 / I0 / mass)
occupied = 1 / (1 + np.exp((-E_eV - fermi_eV) * q / kT))
balance = sigma * v_rms * n_free * (1 - occupied) / occupied
assert abs(balance / rate(T_test) - 1) < 1e-6

# Peak temperature: root of e(T) = e_m against the maximum of S(T)
T_m = brentq(lambda T: np.log(rate(T) / e_m), 200, 600, xtol=1e-11)


def peak_T(signal):
    out = minimize_scalar(lambda T: -signal(T), bounds=(T_m - 15, T_m + 15),
                          method="bounded", options={"xatol": 1e-7})
    assert abs(out.x - T_m) < 14
    return out.x


T_direct = peak_T(lambda T: window(rate(T)))
assert abs(T_direct - T_m) < 1e-4
slope = (E_eV * q / (kB * T_m) + 2) / T_m
slope_num = np.log(rate(T_m + 0.01) / rate(T_m - 0.01)) / 0.02
assert abs(slope_num / slope - 1) < 1e-6

# Depletion layer and the region whose centres empty, for a sharp edge
W = np.sqrt(2 * eps * V_rev / (q * N))
W0 = np.sqrt(2 * eps * V_pulse / (q * N))


def edge_layer(T):
    cross_eV = E_eV - second_eV / 2    # two-electron occupation level
    bend = cross_eV - kB * T / q * np.log(band_density(T) / N)
    return np.sqrt(2 * eps * bend / (q * N))


def amplitude(T):
    lam = edge_layer(T)
    return Nt / N * ((W - lam)**2 - (W0 - lam)**2) / W**2


lam = edge_layer(T_m)
x0, x1 = W0 - lam, W - lam
assert 0 < x0 < x1 < W
a_m = amplitude(T_m)


def bias(width):
    # integrate charge to field and field to voltage on a midpoint grid
    n = 200000
    dx = width / n
    x = (np.arange(n) + 0.5) * dx
    rho = q * (N - 2 * Nt * ((x > x0) & (x < x1)))
    field = (np.cumsum(rho[::-1])[::-1] - 0.5 * rho) * dx / eps
    return field.sum() * dx


W_filled = brentq(lambda w: bias(w) - V_rev, W, 1.1 * W)
drop_num = 1 - W / W_filled
drop = 1 - (1 + 2 * a_m)**-0.5
assert abs(drop_num / drop - 1) < 1e-3     # grid places trap edges to dx
C_inf = eps * area / W

# Effect 1: amplitude changes with temperature, at fixed band bending
T_amp = peak_T(lambda T: amplitude(T) * window(rate(T)))
dlnA = np.log(amplitude(T_m + 0.1) / amplitude(T_m - 0.1)) / 0.2
shift_first = dlnA / slope / (-curvature)
shift_amp = np.log(rate(T_amp) / e_m)
assert abs(shift_amp / shift_first - 1) < 0.05   # first order in the shift


# Effect 2: capacitance not linear in the trapped charge
def nonlinear(T):
    c = [(1 + 2 * a_m * np.exp(-rate(T) * t))**-0.5 for t in (t1, t2)]
    return c[1] - c[0]


T_nonlin = peak_T(nonlinear)


# Effect 3: second electron leaves after a finite time
def electrons_left(e1, e2, t):
    return (np.exp(-e1 * t) + 0.5 * e1 / (e2 - e1)
            * (np.exp(-e1 * t) - np.exp(-e2 * t)))


chain = expm(np.array([[-400., 0.], [400., -1200.]]) * t1) @ np.array([1., 0.])
assert abs((2 * chain[0] + chain[1]) / 2
           - electrons_left(400., 1200., t1)) < 1e-12


def two_step(T):
    e1 = rate(T)
    e2 = e1 * np.exp(second_eV * q / (kB * T))
    return electrons_left(e1, e2, t1) - electrons_left(e1, e2, t2)


T_two = peak_T(two_step)


# Effect 4: averaging over gates of finite width centred on t1 and t2
def gated(T):
    y = rate(T) * gate / 2
    return window(rate(T)) * np.sinh(y) / y


mean = [quad(lambda t: np.exp(-rate(T_m) * t), c - gate / 2, c + gate / 2)[0]
        / gate for c in (t1, t2)]
assert abs(mean[0] - mean[1] - gated(T_m)) < 1e-10
T_gate = peak_T(gated)

# Effect 5: true times are later than the nominal ones by a fixed delay
T_delay = peak_T(lambda T: window(rate(T), t1 + delay, t2 + delay))
e_delay = np.log((t2 + delay) / (t1 + delay)) / (t2 - t1)
assert abs(rate(T_delay) / e_delay - 1) < 1e-5


# Effect 6: field raises the local thermal density of band states
def field_exponent(F, T):
    return (q * F * hbar)**2 / (24 * mass * (kB * T)**3)


F_max = q * N * W / eps
b = ((q * F_max * hbar)**2 / (2 * mass))**(1 / 3) / (kB * T_m)
z = np.linspace(-70, 12, 400001)
weight = airy(z)[0]**2 * np.exp(b * z)
airy_sum = np.sum((weight[1:] + weight[:-1]) / 2) * (z[1] - z[0])
enhance = airy_sum * 2 * np.sqrt(np.pi * b)   # ratio to the zero-field sum
assert abs(np.log(enhance) / field_exponent(F_max, T_m) - 1) < 1e-4
xs = x0 + (np.arange(2000) + 0.5) * (x1 - x0) / 2000
F_x = q * N * (W - xs) / eps


def field_signal(T):
    e_x = rate(T) * np.exp(field_exponent(F_x, T))
    return np.sum(xs * window(e_x)) / np.sum(xs)


T_field = peak_T(field_signal)

# Remaining estimates
prefactor = rate(T_m) * np.exp(E_eV * q / (kB * T_m))
log_hole = np.log10(prefactor) - (gap_eV - E_eV) * q / (kB * T_m) / np.log(10)
ion = band_density(T_m) / 2 * np.exp(-donor_eV * q / (kB * T_m))
n_ion = (-ion + np.sqrt(ion**2 + 4 * ion * N)) / 2
fill_time = 1 / (sigma * velocity(T_m) * N)

print(f"sampling times: {t1*1e3:.0f} and {t2*1e3:.0f} ms")
print(f"ln(t2/t1): {np.log(r):.5f}")
print(f"emission rate at maximum, formula: {e_m:.2f} 1/s")
print(f"emission rate at maximum, search: {found.x:.2f} 1/s")
print(f"time constant at maximum: {1e3/e_m:.3f} ms")
print(f"exp(-e t1), exp(-e t2): {np.exp(-e_m*t1):.4f}, {np.exp(-e_m*t2):.4f}")
print(f"peak signal / amplitude: {height:.4f}")
print(f"curvature of ln S in ln e: {curvature:.4f}")
print(f"emission energy: {E_eV:.2f} eV")
print(f"apparent cross section: {sigma*1e4:.1e} cm2")
print(f"mass per valley: {mass/sc.m_e:.2f} m_e; valleys: {valleys}")
print(f"relative permittivity: {eps/sc.epsilon_0:.0f}")
print(f"net doping, vacancies: {N*1e-6:.1e}, {Nt*1e-6:.1e} cm-3")
print(f"band bending, reverse and pulse: {V_rev}, {V_pulse} V")
print(f"peak temperature: {T_m:.2f} K; direct search: {T_direct:.2f} K")
print(f"thermal velocity at peak: {velocity(T_m)*100:.3e} cm/s")
print(f"band density at peak: {band_density(T_m)*1e-6:.3e} cm-3")
for dT in (-10, 0, 10):
    T = T_m + dT
    print(f"T={T:.2f} K: e={rate(T):.1f} 1/s, S/A={window(rate(T)):.4f}")
print(f"rate change per kelvin at peak: {100*slope:.2f} %/K")
print(f"depletion widths, reverse and pulse: {W*1e6:.3f}, {W0*1e6:.3f} um")
print(f"edge layer: {lam*1e6:.3f} um")
print(f"emptying region: {x0*1e6:.3f} to {x1*1e6:.3f} um")
print(f"small-signal amplitude / C_inf: {100*a_m:.3f} %")
print(f"diode area: {area*1e6:.0f} mm2; C_inf: {C_inf*1e12:.2f} pF")
print(f"peak signal: {C_inf*a_m*height*1e15:.1f} fF")
print("some neglected effects: nominal rate at new maximum, peak shift")
for name, T in (("amplitude varies with T", T_amp),
                ("nonlinear capacitance", T_nonlin),
                ("second electron delayed", T_two),
                (f"gate width {gate*1e3:.1f} ms", T_gate),
                (f"time offset {delay*1e3:.1f} ms", T_delay),
                ("field (zero-field rate)", T_field)):
    print(f"  {name}: {rate(T):.2f} 1/s, {T-T_m:+.3f} K")
print(f"first-order amplitude shift of ln e: {shift_first:.5f}")
print(f"full amplitude shift of ln e: {shift_amp:.5f}")
print(f"second-electron energy difference: {second_eV:.2f} eV")
print(f"rate ratio second/first: {np.exp(second_eV*q/(kB*T_m)):.0f}")
print(f"maximum field: {F_max*1e-8:.4f} MV/cm")
print(f"rough breakdown field: {F_break*1e-8:.0f} MV/cm")
print(f"field / breakdown field: {F_max/F_break:.3f}")
print(f"rate enhancement at maximum field: {100*(enhance-1):.2f} %")
print(f"rough gap: {gap_eV:.1f} eV; log10(hole rate in 1/s): {log_hole:.0f}")
print(f"donor depth: {donor_eV:.2f} eV; neutral: {100*(1-n_ion/N):.2f} %")
print(f"doping / band density: {N/band_density(T_m):.1e}")
print(f"filling time in neutral bulk, apparent sigma: {fill_time*1e9:.2f} ns")
print("OK")
```

Output:

```
sampling times: 1 and 5 ms
ln(t2/t1): 1.60944
emission rate at maximum, formula: 402.36 1/s
emission rate at maximum, search: 402.36 1/s
time constant at maximum: 2.485 ms
exp(-e t1), exp(-e t2): 0.6687, 0.1337
peak signal / amplitude: 0.5350
curvature of ln S in ln e: -0.8095
emission energy: 0.65 eV
apparent cross section: 1.0e-14 cm2
mass per valley: 0.40 m_e; valleys: 3
relative permittivity: 10
net doping, vacancies: 1.0e+15, 1.0e+13 cm-3
band bending, reverse and pulse: 11.5, 1.5 V
peak temperature: 327.04 K; direct search: 327.04 K
thermal velocity at peak: 1.928e+07 cm/s
band density at peak: 2.168e+19 cm-3
T=317.04 K: e=182.7 1/s, S/A=0.4319
T=327.04 K: e=402.4 1/s, S/A=0.5350
T=337.04 K: e=847.2 1/s, S/A=0.4142
rate change per kelvin at peak: 7.66 %/K
depletion widths, reverse and pulse: 3.565, 1.288 um
edge layer: 0.570 um
emptying region: 0.718 to 2.996 um
small-signal amplitude / C_inf: 0.665 %
diode area: 1 mm2; C_inf: 24.84 pF
peak signal: 88.4 fF
some neglected effects: nominal rate at new maximum, peak shift
  amplitude varies with T: 405.72 1/s, +0.109 K
  nonlinear capacitance: 405.02 1/s, +0.086 K
  second electron delayed: 402.62 1/s, +0.008 K
  gate width 0.2 ms: 402.63 1/s, +0.009 K
  time offset 0.1 ms: 383.48 1/s, -0.626 K
  field (zero-field rate): 401.17 1/s, -0.039 K
first-order amplitude shift of ln e: 0.00833
full amplitude shift of ln e: 0.00832
second-electron energy difference: 0.15 eV
rate ratio second/first: 205
maximum field: 0.0645 MV/cm
rough breakdown field: 2 MV/cm
field / breakdown field: 0.032
rate enhancement at maximum field: 1.49 %
rough gap: 3.2 eV; log10(hole rate in 1/s): -27
donor depth: 0.10 eV; neutral: 0.32 %
doping / band density: 4.6e-05
filling time in neutral bulk, apparent sigma: 5.19 ns
OK
```
